Series law and stress ripple in a near-bamboo copper line

Two kinds of segment alternate along my line. In a cluster segment, several grains share the cross-section and their boundaries form a connected path for atoms. In a bamboo segment, single grains span the cross-section and that path is interrupted. I want the steady atomic flux under an electron wind, and the mechanical stress that builds up so that both kinds of segment carry this same flux.

The two results I derive are

1/D_eff = f/D_c + (1 − f)/D_b,

Δσ = (F l_c/Ω)(1 − D_eff/D_c).

Here D_c and D_b are the diffusivities of cluster and bamboo segments, l_c is the cluster length, f is the cluster length fraction, F is the drift force on an atom and Ω is the atomic volume. Δσ is the stress at the upstream end of a cluster minus the stress at its downstream end.

1. Premises and conventions

The x axis runs along the line in the direction of the drift force, so F > 0. I take the wind force to point along the electron flow. Upstream means smaller x. The stress σ is hydrostatic and counts as positive in tension.

I use these premises.

(a) One period consists of a cluster of length l_c followed by a bamboo segment of length l_b. The period is λ = l_c + l_b, and f = l_c/λ.

(b) F, Ω and the temperature T are the same everywhere. Within each segment the diffusivity is constant and does not depend on stress. I take D_c > D_b > 0.

(c) The flux responds linearly to the force, with mobility D/(kT) from the Einstein relation. The atomic concentration in this response is 1/Ω.

(d) An atom added to the line at stress σ brings the volume Ω with it. The stress part of its chemical potential is −Ωσ, so μ = μ₀ − Ωσ.

(e) Stress and flux repeat with period λ. In the steady state neither changes with time.

The diffusivities are averages over the cross-section. Suppose path number i occupies the area fraction a_i and has diffusivity D_i. If F and σ do not vary across the section, every path feels the same force and the fluxes add:

D = Σ a_i D_i.

Paths side by side within one segment therefore combine in parallel. How segments combine along the line is the question of the next two sections.

2. The flux law

The total force on an atom is the drift force plus the force from the gradient of the chemical potential:

F − dμ/dx = F + Ω dσ/dx.

I multiply by the mobility D/(kT) and by the concentration 1/Ω. The flux J, in atoms per area and time, is

J = [D/(ΩkT)] (F + Ω dσ/dx).   (1)

The sign checks out: when tension increases with x, atoms are pulled toward larger x, and the stress gradient assists the wind.

At a junction between segments D jumps, but σ does not. A jump of σ would be an infinite gradient, and by (1) it would drive an infinite flux through a nonzero D. So σ is continuous, while its slope may change from one segment to the next.

3. The series law

In the steady state no slice of the line gains or loses atoms. Conservation then gives dJ/dx = 0, and J has one value in all segments. I solve (1) for the force:

F + Ω dσ/dx = JΩkT/D(x).   (2)

Now I integrate (2) over one period. The first term gives Fλ. The second gives Ω[σ(x + λ) − σ(x)], which vanishes by premise (e). On the right, 1/D equals 1/D_c over the length l_c and 1/D_b over the length l_b. Therefore

Fλ = JΩkT (l_c/D_c + l_b/D_b).   (3)

I define D_eff as the diffusivity of a uniform line that carries the same flux under the same force without any stress gradient:

J = D_eff F/(ΩkT).   (4)

Putting (4) into (3) and dividing by Fλ gives

1/D_eff = f/D_c + (1 − f)/D_b.   (5)

This is the series law. The reciprocals of the diffusivities are averaged with the length fractions as weights, just as resistances add in a chain. Since 1/D_eff lies between 1/D_c and 1/D_b for 0 < f < 1, D_eff lies between D_b and D_c.

4. The stress ripple

With J known, (2) and (4) fix the slope of the stress in each segment:

Ω dσ/dx = F (D_eff/D − 1).   (6)

In a cluster D = D_c > D_eff, so the slope is negative. The stress falls along the cluster by

Δσ = σ(upstream end) − σ(downstream end) = (F l_c/Ω)(1 − D_eff/D_c).   (7)

The downstream end is less tensile than the upstream end. The fast segment has to be held back, and the falling stress does this.

In a bamboo segment D = D_b < D_eff, so the slope is positive. The stress rises by

Δσ_b = (F l_b/Ω)(D_eff/D_b − 1).   (8)

The slow segment is helped along by the stress gradient. Periodicity demands Δσ_b = Δσ, and I can confirm this from (5). Multiplying (5) by D_eff gives

1 = f D_eff/D_c + (1 − f) D_eff/D_b.   (9)

I write the 1 on the left as f + (1 − f) and collect terms:

f (1 − D_eff/D_c) = (1 − f)(D_eff/D_b − 1).

Multiplication by Fλ/Ω turns the left side into (7) and the right side into (8).

The profile is a sawtooth. Tension peaks where a bamboo segment ends and the next cluster begins. The minimum lies where the cluster ends and the next bamboo segment begins.

5. The level around which the stress swings

Equation (6) fixes slopes, so a constant stress can still be added. To determine it I need to know how the stress responds to added atoms. I add one premise.

(f) The surroundings are rigid. Each slice of the line keeps its volume, and added atoms are accommodated by elastic compression with bulk modulus B, the same in all segments.

If the concentration in a slice rises by dC, the fractional excess of atoms is Ω dC, and the stress changes by dσ = −BΩ dC. Conservation reads ∂C/∂t = −∂J/∂x. Together they give

∂σ/∂t = BΩ ∂J/∂x.   (10)

I integrate (10) over a period. The fluxes at the two ends are equal by periodicity, so the mean stress does not change with time. A line that starts with uniform stress σ₀ keeps the mean σ₀.

In the sawtooth the stress varies linearly between the same two extremes in both kinds of segment. Its mean over each segment is the midpoint of the extremes, and so is its mean over the period. The extremes are therefore

σ_max = σ₀ + Δσ/2,   σ_min = σ₀ − Δσ/2.   (11)

Half of the stress difference appears as extra tension at the upstream end of the cluster, and half as a reduction at its downstream end.

6. Very slow bamboo segments

Let r = D_b/D_c. From (5),

D_eff = D_b/(1 − f + f r).   (12)

Since D_eff/D_c = r/(1 − f + f r), the bracket in (7) becomes

1 − D_eff/D_c = (1 − f)(1 − r)/(1 − f + f r).   (13)

At fixed f < 1, I let r go to zero by slowing the bamboo segments. Then

D_eff/D_b → 1/(1 − f),   Δσ → F l_c/Ω.   (14)

The first limit says that the slow segments set the flux, but the flux exceeds that of an all-bamboo line by the factor 1/(1 − f). The reason is in (6): the total force in a bamboo segment is F D_eff/D_b, which tends to F/(1 − f). The drift force that the clusters hardly need is passed on, through the stress, to the bamboo segments.

The second limit is the stress difference at which a cluster with blocked ends stops its own flux. Setting J = 0 in (1) gives dσ/dx = −F/Ω, and over the length l_c this is a fall of F l_c/Ω. By (13) the ripple stays below this value for every r between 0 and 1. A small force F D_eff/D_c is left over in the cluster, and it drives the common flux.

7. Unequal clusters, and a stress difference between the ends

Suppose the repeated unit contains several clusters of lengths l₁, l₂, …, with bamboo segments between them. The integral that led to (3) adds up lengths of equal diffusivity, whatever their order. Equation (5) therefore holds with f as the total cluster length divided by the length of the unit. The slope (6) is the same in all clusters, and cluster number i carries

Δσ_i = (F l_i/Ω)(1 − D_eff/D_c).

The stress difference is proportional to the length of the individual cluster, so the longest cluster carries the largest one. The midpoint rule (11) was derived for one cluster per period, and I use it for that case.

Premise (e) also deserves a check, because it excludes a mean stress gradient. Let the stress rise by S over each period instead. Integrating (2) then gives Fλ + ΩS on the left, and the flux becomes

J = [D_eff/(ΩkT)] (F + ΩS/λ).   (15)

With S = 0 this is (4). If the line as a whole is blocked at both ends, its steady state has J = 0, which requires S = −Fλ/Ω. By (1) the slope is then −F/Ω in clusters and bamboo segments alike, and the ripple about the mean slope has vanished. The ripple (7) thus belongs to a line that carries flux without a mean stress gradient.

8. The temperature dependence of D_eff

Let the two diffusivities follow Arrhenius laws with activation energies E_c and E_b, at fixed f. I define the apparent activation energy as E = −d ln D_eff/dβ with β = 1/(kT).

Since ln D_eff = −ln(1/D_eff), I have E = D_eff d(1/D_eff)/dβ. Each reciprocal diffusivity grows as exp(βE_c) or exp(βE_b), so differentiating (5) gives

E = w_c E_c + w_b E_b,   w_c = f D_eff/D_c,   w_b = (1 − f) D_eff/D_b.   (16)

By (9) the weights add up to 1. They have a direct meaning. The total force in a cluster is F D_eff/D_c and acts over the length l_c, so w_c is the cluster's share of the integrated force Fλ. The weight w_b is the bamboo share. When r → 0 at fixed f < 1, w_b → 1, and E approaches E_b.

9. How the steady state is reached

So far I have found a steady state. I still want to know whether a line with uniform initial stress σ₀ goes there, and how fast.

Equations (1) and (10) combine to

∂σ/∂t = ∂/∂x [κ (∂σ/∂x + F/Ω)],   κ = DBΩ/(kT).   (17)

Let σ_s be the steady profile with mean σ₀, and let u = σ − σ_s. The steady flux is uniform, so the drift term drops out:

∂u/∂t = ∂/∂x (κ ∂u/∂x).   (18)

I put x = 0 at the centre of a cluster. The centre of the next bamboo segment is at x = λ/2. The initial deviation u = σ₀ − σ_s is a sawtooth that is odd about both centres. Since κ is even about both, (18) preserves this symmetry. Hence u = 0 at x = 0 and at x = λ/2 at all times, and half a period is enough.

I look for modes u = φ(x) exp(−st). Multiplying (κφ′)′ = −sφ by φ and integrating by parts gives

s ∫φ² dx = ∫κφ′² dx.

The boundary terms vanish because φ is zero at both ends and κφ′ is continuous at the junction. The right side is positive, since a constant φ with zero ends would vanish. So each mode decays. By the Sturm–Liouville theorem the modes form a complete orthogonal set on the half period, so u goes to zero in the mean-square sense. The slowest rate s₁ bounds the decay of its root-mean-square value.

To find s₁, I write the mode in the two segments as

φ = A sin(q_c x) for 0 < x < l_c/2,
φ = G sin(q_b (λ/2 − x)) for l_c/2 < x < λ/2,

with κ_c q_c² = κ_b q_b² = s. Let a = q_c l_c/2 and b = q_b l_b/2. Continuity of φ and of κφ′ at the junction requires

A sin a = G sin b,
κ_c q_c A cos a = −κ_b q_b G cos b.

Dividing the first by the second, with κq = √(κs) and κ_b/κ_c = r, I get

√r tan a + tan b = 0,   a = γb,   γ = (l_c/l_b)√r.   (19)

I assume γ < 1/2. For 0 < b < π/2 both tangents are positive and (19) has no root. At b = π/2 the junction conditions force A = 0 and then G = 0, so there is no mode. For π/2 < b < π the angle a stays below π/2 and both terms increase with b. Their sum starts from −∞ and ends at √r tan(γπ) > 0. It crosses zero once, at b = b₁, and this is the lowest mode. Its rate and decay time are

s₁ = κ_b (2b₁/l_b)²,   τ = 1/s₁ = l_b²/(4 b₁² κ_b).   (20)

For r → 0 at fixed lengths, (19) gives b₁ → π and τ → l_b²/(4π²κ_b). The slow bamboo segment then sets the time in which the whole profile settles.

10. Numerical illustration: a CoWP-capped Cu line

I take a model of a CoWP-capped copper line with very slow bamboo segments. The cap enters the model through the small value of D_b.

Given conditions: T = 573 K, current density j = 2 × 10⁶ A/cm², cluster length l_c = 4 µm and bamboo length l_b = 6 µm. The cluster fraction is f = 0.4.

Assumed parameters of the model:
effective charge number of magnitude z = 1,
resistivity ρ = 40 Ω nm,
atomic volume Ω = 0.012 nm³,
D_c = 10⁻¹⁶ m²/s,
D_b = 10⁻¹⁹ m²/s.

The drift force is the effective charge times the electric field:

F = zeρj = 800 eV/m.

The series law (5) gives

D_eff = 1.666 × 10⁻¹⁹ m²/s.

This is 1.666 times D_b. The bamboo weight in (16) is w_b = 0.9993, so nearly the whole integrated force is spent in the bamboo segments. The flux (4) is

J = 2.25 × 10¹⁴ atoms per m² and s.

For the stress, I first evaluate the blocked-cluster value, F l_c/Ω = 42.72 MPa. The bracket in (7) is 1 − D_eff/D_c = 0.99833, and the stress difference across each cluster is

Δσ = 42.65 MPa.

The bamboo formula (8) gives the same number. By (11), the upstream end of each cluster is 21.3 MPa more tensile than the initial stress, and the downstream end is less tensile by the same amount.

For the settling time I need the bulk modulus. Under hydrostatic stress a cubic crystal strains equally in all directions, whatever its orientation, and B = (C11 + 2 C12)/3. The compiled room-temperature values by Blaschke for copper, C11 = 168.3 GPa and C12 = 121.2 GPa, give B = 136.9 GPa. I assume that this modulus also applies at the line temperature.

Then κ_b = 2.08 × 10⁻¹⁷ m²/s. The parameter γ = 0.0211 meets the condition γ < 1/2, and (19) has its lowest root at b₁ = 3.1395. The decay time of the slowest mode is

τ = 4.40 × 10⁴ s.

With these model parameters, each cluster holds a stress difference of 42.65 MPa in the steady state, while the line carries atoms with D_eff = 1.666 × 10⁻¹⁹ m²/s.